# Shift current of the Rice-Mele chain and its reversal with polarization: verification in Python

```python
"""Shift current of the Rice-Mele chain.

Result under test (two spins, field E0*cos(w*t), electron charge -e):
    J = sigma*E0^2/2,
    sigma = e^3 a^2 t*delta*Delta
            / (4 hbar E^2 sqrt((E^2-E1^2)(E2^2-E^2))),  E = hbar*w/2,
    E1^2 = Delta^2 + 4 delta^2,  E2^2 = Delta^2 + 4 t^2.
t: mean hopping; t+delta inside the cell, t-delta between cells;
+Delta on site A (position 0), -Delta on site B (position a/2); a: cell length.
R = A_cc - A_vv - d(arg r)/dk is the shift vector, r = i<c|dv/dk>.
Internal units: energies in eV, lengths in a, hbar = e = 1.
"""
import numpy as np
from scipy.constants import e, hbar
from scipy.integrate import quad

HOP, DIMER, STAGGER = 1.0, 0.2, 0.3      # eV
CELL = 0.4e-9                            # m
PHOTON = 2.5                             # eV
FIELD = 1.0e7                            # V/m


def hamiltonian(k, dimer, stagger, site_b=0.5):
    k = np.asarray(k, float)
    ab = ((HOP + dimer) * np.exp(1j * k * site_b)
          + (HOP - dimer) * np.exp(1j * k * (site_b - 1)))
    h = np.zeros(k.shape + (2, 2), complex)
    h[..., 0, 0], h[..., 1, 1] = stagger, -stagger
    h[..., 0, 1], h[..., 1, 0] = ab, ab.conj()
    return h


def geometry(k, dimer, stagger, gauge=0.0, site_b=0.5, h=1e-4):
    """|r|^2, A_cc-A_vv, d(arg r)/dk and R from the definitions."""
    def state(q, band):
        u = np.linalg.eigh(hamiltonian(q, dimer, stagger, site_b))[1][:, band]
        u = u * np.exp(-1j * np.angle(u[0]))
        phase = np.sin(2 * q) if band == 1 else np.cos(3 * q)
        return u * np.exp(1j * gauge * phase)

    def connection(q, m, n):
        slope = (state(q + h, n) - state(q - h, n)) / (2 * h)
        return 1j * np.vdot(state(q, m), slope)

    strength = abs(connection(k, 1, 0))**2
    berry = (connection(k, 1, 1) - connection(k, 0, 0)).real
    turn = connection(k + h, 1, 0) * np.conj(connection(k - h, 1, 0))
    phase_slope = np.angle(turn) / (2 * h)
    return strength, berry, phase_slope, berry - phase_slope


def closed_forms(energy, dimer, stagger):
    """|r|^2, R, density of states and sigma, the last two per spin."""
    low = stagger**2 + 4 * dimer**2
    high = stagger**2 + 4 * HOP**2
    bracket = low * high - stagger**2 * energy**2
    root = np.sqrt((energy**2 - low) * (high - energy**2))
    strength = bracket / (16 * energy**4)
    shift = -2 * HOP * dimer * stagger * energy / bracket
    density = energy / (np.pi * root)
    sigma = HOP * dimer * stagger / (8 * energy**2 * root)
    return strength, shift, density, sigma


PULSE_A, PULSE_TAU = 0.002, 12.0         # vector potential, duration


def simulated_charge(dimer, stagger, points=400, dt=0.04):
    """Second-order charge per spin from time evolution under a pulse."""
    k = 2 * np.pi * (np.arange(points) + 0.5) / points
    start = np.linalg.eigh(hamiltonian(k, dimer, stagger))[1][:, :, 0]
    up = np.array([start[:, 0], start[:, 0]])
    down = np.array([start[:, 1], start[:, 1]])
    signs = np.array([[1.0], [-1.0]])    # both field signs: odd orders cancel

    def potential(time):
        return (PULSE_A * np.exp(-time**2 / (2 * PULSE_TAU**2))
                * np.cos(PHOTON * time))

    steps = int(round(12 * PULSE_TAU / dt))
    charge = 0.0
    for n in range(steps):
        time = -6 * PULSE_TAU + n * dt
        half = 0.5 * (k + signs * potential(time + dt / 2))
        ab = 2 * HOP * np.cos(half) + 2j * dimer * np.sin(half)
        energy = np.sqrt(np.abs(ab)**2 + stagger**2)
        c, s = np.cos(energy * dt), -1j * np.sin(energy * dt) / energy
        up, down = (c * up + s * (stagger * up + ab * down),
                    c * down + s * (ab.conj() * up - stagger * down))
        half = 0.5 * (k + signs * potential(time + dt))
        d_ab = -HOP * np.sin(half) + 1j * dimer * np.cos(half)
        velocity = 2 * (up.conj() * d_ab * down).real
        charge -= velocity.mean() * dt
    return charge


def predicted_charge(dimer, stagger):
    """Charge per spin from the closed sigma and the pulse spectrum."""
    def integrand(w):
        amplitude = (w * PULSE_A * PULSE_TAU * np.sqrt(2 * np.pi) / 2
                     * np.exp(-(w - PHOTON)**2 * PULSE_TAU**2 / 2))
        return closed_forms(w / 2, dimer, stagger)[3] * amplitude**2 / np.pi
    width = 8 / PULSE_TAU
    return quad(integrand, PHOTON - width, PHOTON + width,
                epsabs=1e-14, epsrel=1e-9)[0]


def wrap(x):
    return x - np.round(x)


def berry_polarization(dimer, stagger, points=4000):
    """Polarization in e, modulo e, with one ion +e on each site."""
    k = 2 * np.pi * np.arange(points) / points
    u = np.linalg.eigh(hamiltonian(k, dimer, stagger))[1][:, :, 0]
    following = np.roll(u, -1, axis=0)
    following[-1] = u[0] * np.array([1, -1])
    links = np.sum(u.conj() * following, axis=1)
    centre = -np.angle(np.prod(links)) / (2 * np.pi)
    return wrap(0.5 - 2 * centre)


def open_chain_dipole(cells, dimer, stagger):
    bonds = np.tile([HOP + dimer, HOP - dimer], cells)[:-1]
    h = (np.diag(np.tile([stagger, -stagger], cells))
         + np.diag(bonds, 1) + np.diag(bonds, -1))
    occupied = np.linalg.eigh(h)[1][:, :cells]
    electrons = 2 * np.sum(occupied**2, axis=1)
    return np.sum(0.5 * np.arange(2 * cells) * (1 - electrons))


# Closed |r|^2 and R against finite differences, all sign choices
SIGNS = [(1, 1), (1, -1), (-1, 1), (-1, -1)]
for sd, ss in SIGNS:
    for k in (-2.3, -0.9, 0.4, 1.7, 2.8):
        numeric = geometry(k, sd * DIMER, ss * STAGGER)
        band = np.linalg.eigvalsh(hamiltonian(k, sd * DIMER, ss * STAGGER))[1]
        strength, shift = closed_forms(band, sd * DIMER, ss * STAGGER)[:2]
        assert abs(numeric[0] - strength) < 1e-6
        assert abs(numeric[3] - shift) < 1e-5

# Resonant point and gauge invariance
E = PHOTON / 2
E1 = np.sqrt(STAGGER**2 + 4 * DIMER**2)
E2 = np.sqrt(STAGGER**2 + 4 * HOP**2)
k_res = 2 * np.arccos(np.sqrt((E**2 - E1**2) / (4 * (HOP**2 - DIMER**2))))
levels = np.linalg.eigvalsh(hamiltonian(k_res, DIMER, STAGGER))
assert abs(levels[1] - levels[0] - PHOTON) < 1e-10
first = geometry(k_res, DIMER, STAGGER)
second = geometry(k_res, DIMER, STAGGER, gauge=1.0)
assert abs(first[1] - second[1]) > 0.1
assert abs(first[3] - second[3]) < 1e-5 and abs(first[0] - second[0]) < 1e-6
moved = geometry(k_res, DIMER, STAGGER, site_b=0.0)
assert abs(moved[3] - first[3]) > 0.01

# Density of states by counting k points
strength, shift, density, sigma = closed_forms(E, DIMER, STAGGER)
grid = 2 * np.pi * (np.arange(200000) + 0.5) / 200000
gaps = 2 * np.sqrt(
    np.abs(hamiltonian(grid, DIMER, STAGGER)[:, 0, 1])**2 + STAGGER**2)
counted = np.mean(np.abs(gaps - PHOTON) < 0.05) / 0.1
assert abs(counted / density - 1) < 3e-3

# Current in SI units: rate times numerical shift against closed sigma
sigma_si = 2 * sigma * e**2 * CELL**2 / hbar
current = sigma_si * FIELD**2 / 2
coupling = e * FIELD * CELL / 2
rate = 2 * (2 * np.pi / hbar) * coupling**2 * first[0] * counted / e
assert abs(-e * first[3] * rate / current - 1) < 4e-3

print(f"t, delta, Delta = {HOP:.2f}, {DIMER:.2f}, {STAGGER:.2f} eV")
print(f"cell length a = {CELL * 1e9:.2f} nm")
print(f"photon energy = {PHOTON:.2f} eV; field E0 = {FIELD:.1e} V/m")
print(f"E1 = {E1:.4f} eV, E2 = {E2:.4f} eV")
print(f"absorption from {2 * E1:.4f} to {2 * E2:.4f} eV")
print(f"resonant k*a = +-{k_res:.4f} rad")
print(f"|r|^2 = {strength:.5f} a^2, |r| = {np.sqrt(strength)*CELL*1e9:.5f} nm")
print(f"R closed form = {shift:.5f} a = {shift * CELL * 1e9:.5f} nm")
for name, g in (("gauge 1", first), ("gauge 2", second)):
    print(f"{name}: A_cc-A_vv = {g[1]:.5f} a, "
          f"d(arg r)/dk = {g[2]:.5f} a, R = {g[3]:.5f} a")
print(f"R with site B moved to 0 = {moved[3]:.5f} a")
print(f"density of states, formula = {density:.5f} per eV, cell and spin")
print(f"density of states, counted = {counted:.5f} per eV, cell and spin")
rate_closed = 2 * (2 * np.pi / hbar) * coupling**2 * strength * density / e
print(f"excitation rate, both spins = {rate_closed:.4e} per s and cell")
print(f"sigma = {sigma_si:.4e} A m^2/V^2")
print(f"shift current J = {current:.4e} A = {current * 1e12:.3f} pA")

print("spectrum: photon energy (eV), R (a), sigma (A m^2/V^2)")
for w in (1.05, 1.5, 2.0, 2.5, 3.0, 3.5, 4.0):
    row = closed_forms(w / 2, DIMER, STAGGER)
    print(f"  {w:.2f}  {row[1]:.4f}  "
          f"{2 * row[3] * e**2 * CELL**2 / hbar:.4e}")

# Sign reversal: polarization and time-dependent charge
print(f"pulse: peak eA/hbar = {PULSE_A} /a, "
      f"tau = {PULSE_TAU * hbar / e * 1e15:.3f} fs")
print("signs of delta, Delta; P (e); P from delta=0 (e); "
      "pulse charge per spin simulated, predicted (e)")
polar, moved_charge = {}, {}
for sd, ss in SIGNS:
    dimer, stagger = sd * DIMER, ss * STAGGER
    p = berry_polarization(dimer, stagger)
    increment = (open_chain_dipole(81, dimer, stagger)
                 - open_chain_dipole(80, dimer, stagger))
    assert abs(wrap(p - increment)) < 1e-5
    simulated = simulated_charge(dimer, stagger)
    predicted = predicted_charge(dimer, stagger)
    assert abs(simulated / predicted - 1) < 5e-3
    assert p * simulated < 0 and wrap(p - 0.5) * simulated > 0
    polar[sd, ss], moved_charge[sd, ss] = p, simulated
    print(f"  {sd:+d} {ss:+d}  {p:+.5f}  {wrap(p - 0.5):+.5f}  "
          f"{simulated:+.4e}  {predicted:+.4e}")
for flipped, sign in (((1, -1), -1), ((-1, 1), -1), ((-1, -1), 1)):
    assert abs(wrap(polar[flipped] - sign * polar[1, 1])) < 1e-6
    assert abs(moved_charge[flipped] / moved_charge[1, 1] - sign) < 1e-3

# The two centrosymmetric references carry different polarizations
p_equal_bonds = berry_polarization(0.0, STAGGER)
p_equal_sites = berry_polarization(DIMER, 0.0)
assert abs(abs(p_equal_bonds) - 0.5) < 1e-6 and abs(p_equal_sites) < 1e-6
print(f"|P| at delta=0: {abs(p_equal_bonds):.4f} e; "
      f"|P| at Delta=0: {abs(p_equal_sites):.4f} e (modulo e)")
print("verified")
```

Printed output:

```
t, delta, Delta = 1.00, 0.20, 0.30 eV
cell length a = 0.40 nm
photon energy = 2.50 eV; field E0 = 1.0e+07 V/m
E1 = 0.5000 eV, E2 = 2.0224 eV
absorption from 1.0000 to 4.0447 eV
resonant k*a = +-1.8927 rad
|r|^2 = 0.02258 a^2, |r| = 0.06010 nm
R closed form = -0.17009 a = -0.06804 nm
gauge 1: A_cc-A_vv = -0.06520 a, d(arg r)/dk = 0.10490 a, R = -0.17009 a
gauge 2: A_cc-A_vv = 3.24059 a, d(arg r)/dk = 3.41068 a, R = -0.17009 a
R with site B moved to 0 = 1.40627 a
density of states, formula = 0.21846 per eV, cell and spin
density of states, counted = 0.21840 per eV, cell and spin
excitation rate, both spins = 3.7663e+08 per s and cell
sigma = 2.0528e-25 A m^2/V^2
shift current J = 1.0264e-11 A = 10.264 pA
spectrum: photon energy (eV), R (a), sigma (A m^2/V^2)
  1.05  -0.0631  6.7794e-24
  1.50  -0.0926  9.8918e-25
  2.00  -0.1287  3.8375e-25
  2.50  -0.1701  2.0528e-25
  3.00  -0.2195  1.3535e-25
  3.50  -0.2812  1.1221e-25
  4.00  -0.3623  2.5140e-25
pulse: peak eA/hbar = 0.002 /a, tau = 7.899 fs
signs of delta, Delta; P (e); P from delta=0 (e); pulse charge per spin simulated, predicted (e)
  +1 +1  -0.21574  +0.28426  +7.0100e-07  +7.0132e-07
  +1 -1  +0.21574  -0.28426  -7.0100e-07  -7.0132e-07
  -1 +1  +0.21574  -0.28426  -7.0100e-07  -7.0132e-07
  -1 -1  -0.21574  +0.28426  +7.0100e-07  +7.0132e-07
|P| at delta=0: 0.5000 e; |P| at Delta=0: 0.0000 e (modulo e)
verified
```
